# Strain-Enhanced Electron Mobility in Silicon (100) Channels and Where It Saturates: verification in Python

```python
# Result under test: in a silicon (100) electron channel the phonon-limited
# mobility rises with the splitting "gap" between the fourfold (ladder 1) and
# twofold (ladder 0) valley ground levels. The missing part of the gain dies
# at large gap as exp(-gap/kT) times at most a linear factor in gap.
# Symbols: MT, ML transverse and longitudinal masses; MD in-plane density-of-
# states masses; OVERLAP integrals of products of subband densities; WF, WG
# energies of f and g phonons; DF, DG their couplings; DAC acoustic coupling.
# SI units inside; model parameters are round effective values.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, airy

Q, HBAR, KB = sc.e, sc.hbar, sc.k
MEV = 1e-3 * Q
ROOT_TOL = 1e-6 * MEV            # root searches run in joules
MT, ML = 0.19 * sc.m_e, 0.92 * sc.m_e
MD = np.array([MT, np.sqrt(MT * ML)])
INV_MC = np.array([1 / MT, 0.5 * (1 / MT + 1 / ML)])
M_NORMAL = np.array([ML, MT])
FIELD = 3e7                      # V/m
RHO, SOUND = 2330.0, 9000.0      # kg/m^3, m/s
DAC = 12 * Q                     # J
DF, DG = 6e10 * Q, 8e10 * Q      # J/m
WF, WG = 50 * MEV, 60 * MEV
XI_U, C_RATIO = 9 * Q, 0.4       # shear deformation potential, C12/C11
TEMP = 300.0
F_FINAL = ((0, 4), (2, 2))       # f-type final valleys, [from][to]

# Subbands of the triangular well
NMAX = 8
zeros, _, _, slopes = ai_zeros(NMAX)
z = np.linspace(0, 45e-9, 4501)
dz = z[1] - z[0]
LENGTH = (HBAR**2 / (2 * M_NORMAL * Q * FIELD)) ** (1 / 3)
LEVEL = np.array([-zeros * Q * FIELD * s for s in LENGTH])
WAVE = np.array([[airy(z / s + a)[0] / (np.sqrt(s) * abs(d))
                  for a, d in zip(zeros, slopes)] for s in LENGTH])
OVERLAP = np.einsum('anz,bmz->anbm', WAVE**2, WAVE**2) * dz
GAP0 = LEVEL[1, 0] - LEVEL[0, 0]


def phonon_number(energy, temp):
    return 1 / np.expm1(energy / (KB * temp))


def acoustic_rate(mass, overlap, temp):
    return mass * DAC**2 * KB * temp * overlap / (HBAR**3 * RHO * SOUND**2)


def intervalley_rate(mass, overlap, coupling, energy):
    """Rate into one valley per unit phonon factor."""
    return mass * coupling**2 * overlap / (2 * RHO * energy * HBAR)


def mean_time(ladder, n, levels, temp, wf, df):
    """Integral of x exp(-x) tau(x) for piecewise constant rates."""
    steps = []
    for final in (0, 1):
        for m, bottom in enumerate(levels[final]):
            rise = bottom - levels[ladder][n]
            ov = OVERLAP[ladder, n, final, m]
            if final == ladder:
                steps.append((rise, acoustic_rate(MD[final], ov, temp)))
            for count, coupling, energy in (
                    (int(final == ladder), DG, WG),
                    (F_FINAL[ladder][final], df, wf)):
                r = count * intervalley_rate(MD[final], ov, coupling, energy)
                if r > 0:
                    num = phonon_number(energy, temp)
                    steps.append((rise - energy, r * num))
                    steps.append((rise + energy, r * (num + 1)))
    steps = sorted((max(t, 0.0) / (KB * temp), r) for t, r in steps)
    start = np.array([t for t, _ in steps])
    total = np.cumsum([r for _, r in steps])
    tail = np.append((1 + start) * np.exp(-start), 0.0)
    return float(np.sum((tail[:-1] - tail[1:]) / total))


def channel(gap, n=1, temp=TEMP, wf=WF, df=DF, levels=None):
    """Total mobility, twofold and fourfold mobilities, fourfold share."""
    if levels is None:
        levels = [LEVEL[0, :n] - LEVEL[0, 0],
                  LEVEL[1, :n] - LEVEL[1, 0] + gap]
    weight, mobility = [], []
    for lad in (0, 1):
        lv = np.asarray(levels[lad])
        w = np.exp(-(lv - lv[0]) / (KB * temp))
        times = [mean_time(lad, i, levels, temp, wf, df)
                 for i in range(len(lv))]
        mobility.append(Q * INV_MC[lad] * np.dot(w, times) / w.sum())
        weight.append((2, 4)[lad] * MD[lad] * w.sum()
                      * np.exp(-lv[0] / (KB * temp)))
    share = weight[1] / sum(weight)
    total = (1 - share) * mobility[0] + share * mobility[1]
    return total, mobility[0], mobility[1], share


FAR = 3 * Q                      # splitting that stands for infinity


def saturation(fraction=0.95, **options):
    low, high = channel(GAP0, **options)[0], channel(FAR, **options)[0]
    return brentq(lambda g: (channel(g, **options)[0] - low) / (high - low)
                  - fraction, GAP0, Q, xtol=ROOT_TOL)


# Test: levels and overlaps against finite-difference diagonalization
zf = np.linspace(0, 30e-9, 1502)[1:-1]
hf = zf[1] - zf[0]
fd_density = []
for lad in (0, 1):
    t = HBAR**2 / (2 * M_NORMAL[lad] * hf**2) / Q
    val, vec = eigh_tridiagonal(2 * t + FIELD * zf, -t * np.ones(len(zf) - 1),
                                select='i', select_range=(0, 1))
    assert np.allclose(val * Q, LEVEL[lad, :2], rtol=1e-3, atol=0)
    fd_density.append(vec[:, 0]**2 / hf)
for a in (0, 1):
    for b in (0, 1):
        direct = np.sum(fd_density[a] * fd_density[b]) * hf
        assert abs(direct / OVERLAP[a, 0, b, 0] - 1) < 2e-3

# Test: golden-rule f absorption, twofold to one fourfold valley, by counting
# final states in a large square and integrating over the normal wavevector
side, window = 500e-9, 100 * MEV
k = 2 * np.pi / side * np.arange(-200, 201)
kinetic = HBAR**2 * (k[:, None]**2 / ML + k[None, :]**2 / MT) / 2
state_density = np.count_nonzero(kinetic < window) / (side**2 * window)
qz = np.linspace(-15e9, 15e9, 601)
product = (WAVE[0, 0] * WAVE[1, 0])[::4]
form = np.exp(1j * np.outer(qz, z[::4])) @ product * (4 * dz)
form_integral = np.sum(abs(form)**2) * (qz[1] - qz[0]) / (2 * np.pi)
matrix_sq = HBAR * DF**2 / (2 * RHO * WF / HBAR)
counted = 2 * np.pi / HBAR * matrix_sq * form_integral * state_density
formula = intervalley_rate(MD[1], OVERLAP[0, 0, 1, 0], DF, WF)
assert abs(counted / formula - 1) < 0.02   # lattice counting error


# Test: full collision matrix, six separate valleys, in-scattering kept
def matrix_mobility(levels, cell=5 * MEV, top=80, angles=4):
    rows = []
    for axis in (0, 1, 2):
        lad = 0 if axis == 2 else 1
        for sign in (-1, 1):
            for n, bottom in enumerate(levels[lad]):
                for e in range(int(round(bottom / cell)), top):
                    for p in range(angles):
                        rows.append((axis, sign, lad, n, e, p))
    axis, sign, lad, n, e, p = np.array(rows).T
    bottom = np.array([levels[a][b] for a, b in zip(lad, n)])
    energy = (e + 0.5) * cell
    mass_x = np.where(axis == 0, ML, MT)
    speed = (np.sqrt(2 * (energy - bottom) / mass_x)
             * np.cos(2 * np.pi * (p + 0.5) / angles))
    pop = MD[lad] * np.exp(-energy / (KB * TEMP))
    pop = pop / pop.sum()
    same_axis = axis[:, None] == axis[None, :]
    same_sign = sign[:, None] == sign[None, :]
    jump = e[None, :] - e[:, None]
    ov = OVERLAP[lad[:, None], n[:, None], lad[None, :], n[None, :]]
    mass = MD[lad][None, :]
    rate = (same_axis & same_sign & (jump == 0)) * acoustic_rate(mass, ov, TEMP)
    for allowed, coupling, quantum in ((same_axis & ~same_sign, DG, WG),
                                       (~same_axis, DF, WF)):
        s = int(round(quantum / cell))
        num = phonon_number(quantum, TEMP)
        rate = rate + (allowed * intervalley_rate(mass, ov, coupling, quantum)
                       * (num * (jump == s) + (num + 1) * (jump == -s)))
    rate = rate / angles
    collision = rate.T.copy()
    collision[np.diag_indices(len(e))] -= rate.sum(axis=1)
    balance = np.max(abs(collision @ pop)) / np.max(rate.sum(axis=1) * pop)
    collision -= 1e13 * pop[:, None]       # fixes the particle number
    change = np.linalg.solve(collision, -speed * pop / (KB * TEMP))
    return Q * np.dot(speed, change), balance


test_levels = [np.array([0, 60]) * MEV, np.array([80]) * MEV]
mu_matrix, balance = matrix_mobility(test_levels)
mu_closed = channel(None, levels=test_levels)[0]
assert balance < 1e-9
assert abs(mu_matrix / mu_closed - 1) < 0.01   # 5 meV cells

# Test: strain splitting from minimum elastic energy and valley shifts
e_par, e_zz, c11, c12, xu, xd = sp.symbols('e_par e_zz c11 c12 xu xd')
elastic = c11 * (2 * e_par**2 + e_zz**2) / 2 + c12 * (e_par**2
                                                      + 2 * e_par * e_zz)
relaxed = sp.solve(sp.diff(elastic, e_zz), e_zz)[0]
tensor = sp.diag(e_par, e_par, relaxed)
shifts = [xd * tensor.trace() + xu * tensor[i, i] for i in range(3)]
assert sp.simplify(shifts[0] - shifts[2]
                   - xu * (1 + 2 * c12 / c11) * e_par) == 0
STRAIN_SLOPE = XI_U * (1 + 2 * C_RATIO)

# Leading law for the missing mobility, one subband per ladder
KT = KB * TEMP
n_f, n_g = phonon_number(WF, TEMP), phonon_number(WG, TEMP)
r_ac = acoustic_rate(MD[0], OVERLAP[0, 0, 0, 0], TEMP)
r_g = intervalley_rate(MD[0], OVERLAP[0, 0, 0, 0], DG, WG)
r_f = 4 * formula
mu_inf = channel(FAR)[0]
mu4_far = channel(FAR)[2]
ratio = 2 * MD[1] / MD[0]


def missing_law(gap):
    tau_1 = 1 / (r_ac + r_g * (2 * n_g + 1))
    tau_a = 1 / (1 / tau_1 + r_f * n_f)
    tau_ae = 1 / (1 / tau_a + r_f * (n_f + 1))
    xa, xe = (gap - WF) / KT, (gap + WF) / KT
    repop = ratio * np.exp(-gap / KT) * (mu_inf - mu4_far)
    f_part = Q / MT * ((1 + xa) * np.exp(-xa) * (tau_1 - tau_a)
                       + (1 + xe) * np.exp(-xe) * (tau_a - tau_ae))
    return repop + f_part


for g, tol in ((200 * MEV, 0.02), (300 * MEV, 0.001)):
    assert abs(missing_law(g) / (mu_inf - channel(g)[0]) - 1) < tol
# With the population denominator restored the law is exact in its range
for g in (120 * MEV, 160 * MEV, 250 * MEV):
    full_law = missing_law(g) / (1 + ratio * np.exp(-g / KT))
    assert abs(full_law / (mu_inf - channel(g)[0]) - 1) < 1e-8

# Gain, its two parts, saturation
mu_0, mu2_0, mu4_0, share_0 = channel(GAP0)
part_repop = share_0 * (mu2_0 - mu4_0)
part_f = mu_inf - mu2_0
assert part_repop > 0 and part_f > 0
for n in (1, 6):
    curve = [channel(g, n=n)[0] for g in np.linspace(GAP0, 300 * MEV, 50)]
    assert np.all(np.diff(curve) > 0)
sat = {f: saturation(f) for f in (0.90, 0.95, 0.99)}
assert sat[0.95] > WF + WG                 # range where the law holds
sat_law = brentq(lambda g: missing_law(g) - 0.05 * (mu_inf - mu_0),
                 WF + WG, Q, xtol=ROOT_TOL)
assert abs(sat_law - sat[0.95]) < 2 * MEV

# Causal tests: no f coupling; temperature against phonon energy
no_f = channel(GAP0, df=0.0)
assert abs(no_f[1] / channel(FAR, df=0.0)[1] - 1) < 1e-12
gain_no_f = channel(FAR, df=0.0)[0] / no_f[0]
assert 1 < gain_no_f < mu_inf / mu_0
sat_t = {t: saturation(temp=t) for t in (200.0, 400.0)}
sat_w = {w: saturation(wf=w * MEV) for w in (30, 70)}
assert sat_t[400.0] - sat_t[200.0] > 2 * abs(sat_w[70] - sat_w[30])

# Many subbands
many_0, many_inf = channel(GAP0, n=6), channel(FAR, n=6)
sat_many = saturation(n=6)
assert abs(saturation(n=8) - sat_many) < 1 * MEV

CM = 1e4
print(f"masses mt, ml: {MT/sc.m_e:.2f}, {ML/sc.m_e:.2f} electron masses")
print(f"field: {FIELD*1e-9:.3f} V/nm; temperature: {TEMP:.0f} K")
print(f"kT: {KT/MEV:.2f} meV")
print(f"density {RHO:.0f} kg/m^3; sound speed {SOUND:.0f} m/s")
print(f"acoustic coupling: {DAC/Q:.0f} eV")
print(f"f, g couplings: {DF/Q*1e-9:.0f}, {DG/Q*1e-9:.0f} eV/nm")
print(f"f, g phonon energies: {WF/MEV:.0f}, {WG/MEV:.0f} meV")
print(f"f, g phonon numbers: {n_f:.4f}, {n_g:.4f}")
print(f"Xi_u: {XI_U/Q:.0f} eV; C12/C11: {C_RATIO:.1f}")
print(f"splitting per unit strain: {STRAIN_SLOPE/Q:.1f} eV")
print(f"DOS mass, fourfold: {MD[1]/sc.m_e:.4f} electron masses")
print(f"conductivity mass, fourfold: {1/INV_MC[1]/sc.m_e:.4f} electron masses")
print(f"well lengths L, two/fourfold: {LENGTH[0]*1e9:.3f}, "
      f"{LENGTH[1]*1e9:.3f} nm")
print(f"ground levels, two/fourfold: {LEVEL[0,0]/MEV:.2f}, "
      f"{LEVEL[1,0]/MEV:.2f} meV")
print(f"second twofold level: {LEVEL[0,1]/MEV:.2f} meV")
print(f"unstrained splitting: {GAP0/MEV:.2f} meV")
print(f"overlaps 22, 24, 44: {OVERLAP[0,0,0,0]*1e-9:.4f}, "
      f"{OVERLAP[0,0,1,0]*1e-9:.4f}, {OVERLAP[1,0,1,0]*1e-9:.4f} 1/nm")
print(f"twofold density scale: {2*MT*KT/(np.pi*HBAR**2)*1e-4:.2e} 1/cm^2")
print("scattering rates in a twofold valley, 1/ps:")
print(f"  acoustic {r_ac*1e-12:.3f}")
print(f"  g absorption {r_g*n_g*1e-12:.3f}, emission {r_g*(n_g+1)*1e-12:.3f}")
print(f"  f absorption {r_f*n_f*1e-12:.3f}, emission {r_f*(n_f+1)*1e-12:.3f}")
print(f"population factor R: {ratio:.3f}")
print("one subband per ladder; mobilities in cm^2/(V s)")
print("gap/meV, twofold share, mu2, mu4, mu:")
for g in (GAP0, 75*MEV, 100*MEV, 125*MEV, 150*MEV, 200*MEV, 250*MEV):
    tot, m2, m4, sh = channel(g)
    print(f"  {g/MEV:6.1f} {1-sh:.4f} {m2*CM:7.1f} {m4*CM:6.1f} {tot*CM:7.1f}")
print(f"limit of large gap: {mu_inf*CM:.1f} cm^2/(V s)")
print(f"gain factor: {mu_inf/mu_0:.3f}")
print(f"gain by repopulation: {part_repop*CM:.1f} cm^2/(V s)")
print(f"gain by f suppression: {part_f*CM:.1f} cm^2/(V s)")
print(f"gain factor without f coupling: {gain_no_f:.3f}")
for f, g in sat.items():
    print(f"splitting at {100*f:.0f} % of gain: {g/MEV:.1f} meV")
print(f"95 % splitting over kT: {sat[0.95]/KT:.2f}")
print(f"95 % splitting from leading law: {sat_law/MEV:.1f} meV")
print(f"strain at 95 %: {100*(sat[0.95]-GAP0)/STRAIN_SLOPE:.2f} %")
print(f"95 % splitting at 200, 400 K: {sat_t[200.0]/MEV:.1f}, "
      f"{sat_t[400.0]/MEV:.1f} meV")
print(f"95 % splitting, f phonon 30, 70 meV: {sat_w[30]/MEV:.1f}, "
      f"{sat_w[70]/MEV:.1f} meV")
print(f"six subbands: mu {many_0[0]*CM:.1f} to {many_inf[0]*CM:.1f} cm^2/(V s)")
print(f"six subbands: gain factor {many_inf[0]/many_0[0]:.3f}")
print(f"six subbands: 95 % splitting {sat_many/MEV:.1f} meV")
print(f"six subbands: strain {100*(sat_many-GAP0)/STRAIN_SLOPE:.2f} %")
print(f"collision matrix test: {mu_matrix*CM:.1f} cm^2/(V s)")
print(f"closed form, same levels: {mu_closed*CM:.1f} cm^2/(V s)")
print("finished without a failed check")
```

Running it gives:

```
masses mt, ml: 0.19, 0.92 electron masses
field: 0.030 V/nm; temperature: 300 K
kT: 25.85 meV
density 2330 kg/m^3; sound speed 9000 m/s
acoustic coupling: 12 eV
f, g couplings: 60, 80 eV/nm
f, g phonon energies: 50, 60 meV
f, g phonon numbers: 0.1690, 0.1089
Xi_u: 9 eV; C12/C11: 0.4
splitting per unit strain: 16.2 eV
DOS mass, fourfold: 0.4181 electron masses
conductivity mass, fourfold: 0.3150 electron masses
well lengths L, two/fourfold: 1.113, 1.884 nm
ground levels, two/fourfold: 78.10, 132.13 meV
second twofold level: 136.55 meV
unstrained splitting: 54.03 meV
overlaps 22, 24, 44: 0.3749, 0.2152, 0.2216 1/nm
twofold density scale: 4.10e+12 1/cm^2
scattering rates in a twofold valley, 1/ps:
  acoustic 4.488
  g absorption 0.246, emission 2.502
  f absorption 1.300, emission 8.996
population factor R: 4.401
one subband per ladder; mobilities in cm^2/(V s)
gap/meV, twofold share, mu2, mu4, mu:
    54.0 0.6475  1342.0  497.3  1044.3
    75.0 0.8052  1467.9  497.3  1278.8
   100.0 0.9158  1618.7  497.3  1524.2
   125.0 0.9662  1688.2  497.3  1648.0
   150.0 0.9869  1713.0  497.3  1697.1
   200.0 0.9981  1730.6  497.3  1728.2
   250.0 0.9997  1734.2  497.3  1733.8
limit of large gap: 1735.0 cm^2/(V s)
gain factor: 1.661
gain by repopulation: 297.8 cm^2/(V s)
gain by f suppression: 392.9 cm^2/(V s)
gain factor without f coupling: 1.233
splitting at 90 % of gain: 132.0 meV
splitting at 95 % of gain: 152.7 meV
splitting at 99 % of gain: 199.3 meV
95 % splitting over kT: 5.91
95 % splitting from leading law: 153.1 meV
strain at 95 %: 0.61 %
95 % splitting at 200, 400 K: 111.6, 196.0 meV
95 % splitting, f phonon 30, 70 meV: 152.1, 154.1 meV
six subbands: mu 964.4 to 1559.5 cm^2/(V s)
six subbands: gain factor 1.617
six subbands: 95 % splitting 152.6 meV
six subbands: strain 0.61 %
collision matrix test: 1252.4 cm^2/(V s)
closed form, same levels: 1247.7 cm^2/(V s)
finished without a failed check
```
